# How Thickness Fluctuations Raise the Conductance of a Thick Tunnel Barrier: a program that tests the result

```python
# Result under test: Gaussian thickness fluctuations (standard deviation s)
# multiply the mean conductance of a thick tunnel barrier by exp(2 kappa^2 s^2)
# when regions of different thickness conduct in parallel.
# kappa: decay constant at the Fermi level; phi: barrier height above it;
# d: local thickness; d0: mean thickness; q: transverse wave number.
# Lengths are in nm and energies in eV.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import digamma
from scipy.stats import norm

phi, fermi, d0, s = 1.0, 5.0, 2.0, 0.1
hb2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
kappa = np.sqrt(phi / hb2m)
kf = np.sqrt(fermi / hb2m)
quantum = const.e**2 / const.h                            # siemens
nodes, node_weights = np.polynomial.legendre.leggauss(120)


def sheet_conductance(d):
    """Conductance per area, S/nm^2, from exact barrier transmission."""
    top = min(45.0, kf**2 * d / kappa)
    x = 0.5 * top * (nodes + 1)
    q2 = x * kappa / d
    k2, b2 = kf**2 - q2, kappa**2 + q2
    trans = 1 / (1 + (k2 + b2)**2 * np.sinh(np.sqrt(b2) * d)**2
                 / (4 * k2 * b2))
    integral = 0.5 * top * np.sum(node_weights * trans) * kappa / d
    return quantum * integral / (2 * np.pi)


def thick_conductance(d):
    t0 = 16 * kf**2 * kappa**2 / (kf**2 + kappa**2)**2
    return quantum * kappa * t0 * np.exp(-2 * kappa * d) / (2 * np.pi * d)


# Gaussian average by direct summation on a uniform grid
z = np.linspace(-8, 8, 321)
prob = np.exp(-z**2 / 2)
prob /= prob.sum()


def enhancement(conductance, mean_d):
    values = np.array([conductance(mean_d + s * y) for y in z])
    return np.sum(prob * values) / conductance(mean_d)


r_formula = np.exp(2 * kappa**2 * s**2)
r_exponential = enhancement(lambda d: np.exp(-2 * kappa * d), d0)
assert abs(r_exponential / r_formula - 1) < 1e-8
assert abs(r_formula - 1.7) < 0.05

# Thick-barrier conductance against the full transverse integral
err_thin = abs(thick_conductance(d0) / sheet_conductance(d0) - 1)
err_thick = abs(thick_conductance(16.0) / sheet_conductance(16.0) - 1)
assert err_thick < 0.03 and err_thick < err_thin / 4

# Enhancement with every prefactor kept, and its thick limit
thicknesses = [2.0, 4.0, 8.0, 16.0]
r_full = [enhancement(sheet_conductance, d) for d in thicknesses]
d_star = d0 - 2 * kappa * s**2
r_prefactor = r_formula * d0 / d_star
assert abs(r_full[0] / r_prefactor - 1) < 0.02
assert abs(r_full[-1] / r_formula - 1) < 0.01
assert all(a > b for a, b in zip(r_full, r_full[1:]))

# Uniform barrier with the same conductance as the rough one
target = r_full[0] * sheet_conductance(d0)
d_equiv = brentq(lambda d: np.log(sheet_conductance(d) / target), 1.5, 2.0)
assert abs((d0 - d_equiv) - kappa * s**2) < 0.006

# Where the current flows: mean, width and median of its distribution,
# with the exponential law alone
fine = np.linspace(-8, 8, 160001)
current = np.exp(-fine**2 / 2 - 2 * kappa * s * fine)
current /= current.sum()
mean_current_d = d0 + s * np.sum(current * fine)
width_current = s * np.sqrt(np.sum(current * fine**2)
                            - np.sum(current * fine)**2)
median = fine[np.searchsorted(np.cumsum(current), 0.5)]
area = np.exp(-fine**2 / 2)
area_half = area[fine <= median].sum() / area.sum()
assert abs(mean_current_d - d_star) < 1e-6
assert abs(width_current - s) < 1e-6
assert abs(area_half - norm.cdf(-2 * kappa * s)) < 1e-3

# Wave test of the parallel rule: two-dimensional lattice, spacing 0.1 nm.
# Stripes make the barrier 9 or 11 sites thick, one site at each face.
# The mean thickness is thus 1 nm, not d0. The spacing equals the step
# height, so the ratios are not converged: the same stripes in the continuum
# give about 1.29, 1.02 and 1.00 for the three periods.
step = 0.1
hop = hb2m / step**2


def lattice_conductance(ridge, phases):
    """Mean transmission per lateral site; ridge marks thin regions."""
    n = len(ridge)
    sites = np.arange(n)
    total = 0.0
    for j in range(phases):
        k = 2 * np.pi * (sites + (j + 0.5) / phases) / n
        waves = np.exp(1j * np.outer(sites, k)) / np.sqrt(n)
        lateral = 2 * hop * (1 - np.cos(k))
        c = 1 - (fermi - lateral) / (2 * hop)
        root = np.sqrt(np.abs(1 - c**2))
        phase = np.where(c < 1, c + 1j * root, c - root)
        sigma = (waves * (-hop * phase)) @ waves.conj().T
        gamma = 1j * (sigma - sigma.conj().T)
        kinetic = (waves * lateral) @ waves.conj().T + 2 * hop * np.eye(n)
        edge = np.where(ridge, -fermi, phi)
        for layer in range(11):
            pot = edge if layer in (0, 10) else np.full(n, phi)
            inverse = -kinetic - np.diag(pot)
            if layer == 0:
                inverse = inverse - sigma
            else:
                inverse = inverse - hop**2 * green
            if layer == 10:
                inverse = inverse - sigma
            green = np.linalg.inv(inverse)
            across = green if layer == 0 else -hop * across @ green
        total += np.trace(gamma @ across @ gamma @ across.conj().T).real
    return total / (phases * n)


thin = lattice_conductance(np.ones(4, bool), 192)
wide = lattice_conductance(np.zeros(4, bool), 192)
periods = [4, 24, 192]
stripe_ratio = [lattice_conductance(np.arange(n) < n // 2, 768 // n)
                / (0.5 * (thin + wide)) for n in periods]
deviation = [abs(r - 1) for r in stripe_ratio]
assert deviation[-1] < 0.1
assert deviation[-1] < max(deviation[:-1])

# Sizes of neglected effects, each taken alone with the exponential law.
# The bias case uses the mean barrier phi - V/2, which holds only for
# electrons at the emitter Fermi level; the whole bias window gives 1.68.
mass_ratio, eps_r, temperature, bias = 0.4, 3.0, 300.0, 0.1
r_mass = enhancement(
    lambda d: np.exp(-2 * kappa * np.sqrt(mass_ratio) * d), d0)
r_bias = enhancement(
    lambda d: np.exp(-2 * kappa * np.sqrt(1 - bias / (2 * phi)) * d), d0)
r_two = 0.5 * (np.exp(2 * kappa * s) + np.exp(-2 * kappa * s))
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
u, wu = np.polynomial.legendre.leggauss(600)
u, wu = 0.5 * (u + 1), 0.5 * wu
image_shape = digamma(u) + digamma(1 - u) + 2 * np.euler_gamma


def image_transmission(d):
    height = phi + coulomb / (4 * eps_r * d) * image_shape
    action = d * np.sum(wu * np.sqrt(np.maximum(height, 0) / hb2m))
    return np.exp(-2 * action)


r_image = enhancement(image_transmission, d0)
image_mid = coulomb * np.log(2) / (eps_r * d0)
# Independent check of the mid-barrier shift: alternating image charges
count = np.arange(1, 200001)
alternating = np.sum((-1.0)**(count + 1) / count)
assert abs(coulomb * alternating / (eps_r * d0) - image_mid) < 1e-5

kt = const.k * temperature / const.e
energy = np.linspace(-0.8, 0.8, 4001)
thermal = 1 / (4 * kt * np.cosh(energy / (2 * kt))**2)
thermal *= energy[1] - energy[0]
assert abs(thermal.sum() - 1) < 1e-6


def warm_transmission(d):
    return np.sum(thermal * np.exp(-2 * kappa * d
                                   * np.sqrt(1 - energy / phi)))


r_warm = enhancement(warm_transmission, d0)
warm_gain = warm_transmission(d0) / np.exp(-2 * kappa * d0)

print(f"barrier height: {phi:.1f} eV")
print(f"Fermi energy above band bottom: {fermi:.1f} eV")
print(f"mean thickness d0: {d0:.1f} nm")
print(f"thickness standard deviation s: {s:.1f} nm")
print(f"decay constant kappa: {kappa:.4f} 1/nm")
print(f"kappa d0: {kappa * d0:.3f} (no unit)")
print(f"2 kappa s: {2 * kappa * s:.4f} (no unit)")
print(f"exponent 2 kappa^2 s^2: {2 * kappa**2 * s**2:.4f} (no unit)")
print(f"enhancement, thick formula: {r_formula:.4f} (no unit)")
print(f"enhancement, summed exponential: {r_exponential:.4f} (no unit)")
print(f"enhancement with 1/d prefactor: {r_prefactor:.4f} (no unit)")
for d, r in zip(thicknesses, r_full):
    print(f"full enhancement at d0 = {d:.0f} nm: {r:.4f} (no unit)")
print(f"thick conductance error at 2 nm: {100 * err_thin:.1f} %")
print(f"thick conductance error at 16 nm: {100 * err_thick:.1f} %")
ra_flat = 1e-6 / sheet_conductance(d0)
print(f"resistance-area, uniform: {ra_flat:.3e} ohm um2")
print(f"resistance-area, rough: {ra_flat / r_full[0]:.3e} ohm um2")
print(f"current-weighted mean thickness, exponential: {mean_current_d:.4f} nm")
print(f"shift 2 kappa s^2: {d0 - d_star:.4f} nm")
print(f"same shift converted: {10 * (d0 - d_star):.3f} angstrom")
print(f"area carrying half the current, exponential: {100 * area_half:.1f} %")
print(f"equivalent uniform thickness, full: {d_equiv:.4f} nm")
print(f"equivalent thinning kappa s^2: {kappa * s**2:.4f} nm")
print(f"lateral scale sqrt(d0/kappa): {np.sqrt(d0 / kappa):.3f} nm")
for n, r in zip(periods, stripe_ratio):
    print(f"wave/parallel, coarse lattice, stripe period {n * step:.1f} nm: {r:.4f}")
print(f"effective mass tried: {mass_ratio:.1f} free masses")
print(f"exponential enhancement with that mass: {r_mass:.4f} (no unit)")
print(f"relative permittivity tried: {eps_r:.1f} (no unit)")
print(f"image lowering at mid-barrier: {image_mid:.4f} eV")
print(f"exponential enhancement with image force: {r_image:.4f} (no unit)")
print(f"temperature tried: {temperature:.0f} K")
print(f"exponential thermal gain of uniform barrier: {warm_gain:.4f} (no unit)")
print(f"exponential enhancement at that temperature: {r_warm:.4f} (no unit)")
print(f"bias tried: {bias:.1f} V")
print(f"exponential enhancement, emitter Fermi level: {r_bias:.4f} (no unit)")
print(f"exponential enhancement, two thicknesses d0 +/- s: {r_two:.4f} (no unit)")
print("PASS")
```

It prints:

```
barrier height: 1.0 eV
Fermi energy above band bottom: 5.0 eV
mean thickness d0: 2.0 nm
thickness standard deviation s: 0.1 nm
decay constant kappa: 5.1232 1/nm
kappa d0: 10.246 (no unit)
2 kappa s: 1.0246 (no unit)
exponent 2 kappa^2 s^2: 0.5249 (no unit)
enhancement, thick formula: 1.6904 (no unit)
enhancement, summed exponential: 1.6904 (no unit)
enhancement with 1/d prefactor: 1.7816 (no unit)
full enhancement at d0 = 2 nm: 1.7999 (no unit)
full enhancement at d0 = 4 nm: 1.7390 (no unit)
full enhancement at d0 = 8 nm: 1.7133 (no unit)
full enhancement at d0 = 16 nm: 1.7015 (no unit)
thick conductance error at 2 nm: 11.8 %
thick conductance error at 16 nm: 1.6 %
resistance-area, uniform: 1.995e+07 ohm um2
resistance-area, rough: 1.109e+07 ohm um2
current-weighted mean thickness, exponential: 1.8975 nm
shift 2 kappa s^2: 0.1025 nm
same shift converted: 1.025 angstrom
area carrying half the current, exponential: 15.3 %
equivalent uniform thickness, full: 1.9457 nm
equivalent thinning kappa s^2: 0.0512 nm
lateral scale sqrt(d0/kappa): 0.625 nm
wave/parallel, coarse lattice, stripe period 0.4 nm: 1.5670
wave/parallel, coarse lattice, stripe period 2.4 nm: 1.0545
wave/parallel, coarse lattice, stripe period 19.2 nm: 1.0068
effective mass tried: 0.4 free masses
exponential enhancement with that mass: 1.2336 (no unit)
relative permittivity tried: 3.0 (no unit)
image lowering at mid-barrier: 0.1664 eV
exponential enhancement with image force: 1.5841 (no unit)
temperature tried: 300 K
exponential thermal gain of uniform barrier: 1.1351 (no unit)
exponential enhancement at that temperature: 1.6696 (no unit)
bias tried: 0.1 V
exponential enhancement, emitter Fermi level: 1.6466 (no unit)
exponential enhancement, two thicknesses d0 +/- s: 1.5725 (no unit)
PASS
```
